# Merz's switching law and the nucleation of a fixed-height domain: a program that tests the result

```python
"""
Result under test: a reversed cylindrical domain of FIXED height h in a
ferroelectric film with ideally screened surfaces has the nucleation barrier
    U* = pi h sigma^2 / (2 P E),
so the nucleation-limited switching time is
    t = sqrt(kT/A) exp(Ea/E) / (N nu),  Ea = pi h sigma^2 / (2 P kT).
P: polarization, E: field favouring reversal, sigma: wall energy per area,
a: column width, A = 2 P E h a^2: field energy gained per column,
N: number of nucleation sites, nu: attachment rate per rim site.
The physical parameters are set in SI units.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge, epsilon_0
from scipy.optimize import minimize_scalar
from scipy.special import j1

# Rough typical barium titanate values and chosen round parameters
P = 0.25              # C/m^2
sigma = 7e-3          # J/m^2
height = 5e-9         # m
a = 4e-10             # m
temperature = 300.0   # K
nu = 1e12             # 1/s, chosen
region_side = 50e-9   # m
fields = np.array([0.08, 0.14, 0.20]) * 1e8   # V/m
MV_CM = 1e8
kT = k_B * temperature
sites = round((region_side / a) ** 2)


def cylinder_energy(radius, field):
    wall_area = 2 * np.pi * radius * height
    volume = np.pi * radius**2 * height
    return sigma * wall_area - 2 * P * field * volume


def square_energy(side, field):
    return sigma * 4 * side * height - 2 * P * field * side**2 * height


def sphere_energy(radius, field):
    return (sigma * 4 * np.pi * radius**2
            - 2 * P * field * 4 * np.pi * radius**3 / 3)


def numerical_barrier(energy, field):
    """Maximize in nm and eV so that the optimizer sees numbers near one."""
    found = minimize_scalar(lambda s: -energy(s * 1e-9, field) / charge,
                            bounds=(0.01, 12.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x * 1e-9, -found.fun * charge


def barrier_formula(field):
    return np.pi * height * sigma**2 / (2 * P * field)


def column_rates(n_states, field, rule="symmetric"):
    """Rates n -> n+1 and n+1 -> n, in units of nu."""
    n = np.arange(n_states + 1)
    energy = cylinder_energy(a * np.sqrt(n / np.pi), field) / kT
    step = np.diff(energy)
    rim_sites = 2 * np.sqrt(np.pi * (n[:-1] + 0.5))
    if rule == "symmetric":
        return rim_sites * np.exp(-step / 2), rim_sites * np.exp(step / 2)
    return (rim_sites * np.minimum(1, np.exp(-step)),
            rim_sites * np.minimum(1, np.exp(step)))


def critical_columns(field):
    return np.pi * (sigma / (2 * P * field))**2 / a**2


def passage_times(up, down, source):
    """Solve the backward equation with a reflecting start, absorbing end."""
    drop = np.zeros(len(up))
    drop[0] = source[0] / up[0]
    for n in range(1, len(up)):
        drop[n] = (source[n] + down[n - 1] * drop[n - 1]) / up[n]
    return np.cumsum(drop[::-1])[::-1]


def chain_time(field, rule="symmetric"):
    n_states = int(6 * critical_columns(field)) + 20
    up, down = column_rates(n_states, field, rule)
    return passage_times(up, down, np.ones(n_states))[0] / nu


def site_time_formula(field):
    gain = 2 * P * field * height * a**2
    return np.sqrt(kT / gain) * np.exp(barrier_formula(field) / kT) / nu


# Barrier, critical radius and energy shares from direct maximization
radii, barriers = [], []
for field in fields:
    radius, barrier = numerical_barrier(cylinder_energy, field)
    assert abs(radius / (sigma / (2 * P * field)) - 1) < 1e-4
    assert abs(barrier / barrier_formula(field) - 1) < 1e-7
    wall_share = sigma * 2 * np.pi * radius * height
    assert abs(wall_share / barrier - 2) < 1e-3
    radii.append(radius)
    barriers.append(barrier)

# The fixed height, not the exact cross-section, gives the inverse field
mid = fields[1]
square_ratio = numerical_barrier(square_energy, mid)[1] / barriers[1]
square_drop = (numerical_barrier(square_energy, mid)[1]
               / numerical_barrier(square_energy, 2 * mid)[1])
sphere_drop = (numerical_barrier(sphere_energy, mid)[1]
               / numerical_barrier(sphere_energy, 2 * mid)[1])
cylinder_drop = barriers[1] / numerical_barrier(cylinder_energy, 2 * mid)[1]
assert abs(square_ratio - 4 / np.pi) < 1e-5
assert abs(square_drop - 2) < 1e-5 and abs(cylinder_drop - 2) < 1e-5
assert abs(sphere_drop - 4) < 1e-5

# Column-by-column kinetics with the smooth circle energy against the Gaussian
# result. The tolerance covers the step from a sum to an integral, not the
# rougher outline and higher wall energy of a nucleus built from real columns.
chain = np.array([chain_time(field) for field in fields])
formula = np.array([site_time_formula(field) for field in fields])
assert np.all(np.abs(chain / formula - 1) < 0.03)
other_rule = np.array([chain_time(field, "metropolis") for field in fields])
assert np.all(np.abs(other_rule / formula - 1) < 0.30)

# Dense solution of the same backward equation at the highest field
size = int(6 * critical_columns(fields[-1])) + 20
up, down = column_rates(size, fields[-1])
matrix = np.diag(up) - np.diag(up[:-1], 1)
matrix += np.diag(np.r_[0, down[:-1]]) - np.diag(down[:-1], -1)
dense_time = np.linalg.solve(matrix, np.ones(size))[0] / nu
assert abs(dense_time / chain[-1] - 1) < 1e-4

# An exponential waiting law has second moment equal to twice mean squared
first = passage_times(up, down, np.ones(size))
second = passage_times(up, down, 2 * first)
moment_ratio = second[0] / (2 * first[0]**2)
assert abs(moment_ratio - 1) < 0.01

# Merz slope, including the small contribution of the prefactor
activation_field = np.pi * height * sigma**2 / (2 * P * kT)
low, high = 0.98 * mid, 1.02 * mid
slope = (np.log(chain_time(low) / chain_time(high)) / (1 / low - 1 / high))
assert abs((slope - activation_field) / (mid / 2) - 1) < 0.10

# Growth after nucleation, from the net attachment rate
region_up, region_down = column_rates(sites, mid)
start = int(4 * critical_columns(mid))
net_rate = region_up[start:] - region_down[start:]
assert np.all(net_rate > 0)
growth_time = np.sum(1 / net_rate) / nu
switch_times = chain / sites
assert growth_time < 0.01 * switch_times[1]

# Imperfect screening: opposite charges at two film-gap interfaces
eps_background = 6.0   # rough electronic background


def kernel(wave, gap, thickness, eps):
    return 1 / (wave / np.tanh(wave * gap)
                + eps * wave / np.tanh(wave * thickness / 2))


# Finite-difference Poisson test of this kernel in dimensionless units
dz, test_gap, test_height, test_eps, wave = 0.01, 1.0, 4.0, 6.0, 0.7
cells = round((test_height + 2 * test_gap) / dz)
centres = (np.arange(cells) + 0.5) * dz
in_film = (centres > test_gap) & (centres < test_gap + test_height)
eps_cell = np.where(in_film, test_eps, 1.0)
pair_sum = eps_cell[:-1] + eps_cell[1:]
poisson = np.diag(pair_sum / dz**2 + wave**2 * pair_sum / 2)
poisson -= np.diag(eps_cell[1:-1] / dz**2, 1)
poisson -= np.diag(eps_cell[1:-1] / dz**2, -1)
source = np.zeros(cells - 1)
bottom = round(test_gap / dz) - 1
top = round((test_gap + test_height) / dz) - 1
source[bottom], source[top] = -1 / dz, 1 / dz
potential = np.linalg.solve(poisson, source)[top]
assert abs(potential / kernel(wave, test_gap, test_height, test_eps) - 1) < 1e-3

x = np.linspace(1e-6, 2000, 100001)
disc_weight = 2 * j1(x)**2 / x * (x[1] - x[0])
assert abs(disc_weight.sum() - 1) < 1e-3   # finite upper limit


def end_energy(radius, gap):
    average = np.sum(disc_weight
                     * kernel(x / radius, gap, height, eps_background))
    uniform = 1 / (1 / gap + 2 * eps_background / height)
    return 4 * P**2 * np.pi * radius**2 * (average - uniform) / epsilon_0


radius_grid = np.linspace(0.1e-9, 6e-9, 119)
gaps = [0.005e-9, 0.010e-9]
screened = []
for gap in gaps:
    ends = np.array([end_energy(radius, gap) for radius in radius_grid])
    assert np.all(ends < 0)
    screened.append([np.max(cylinder_energy(radius_grid, field) + ends)
                     for field in fields])
screened = np.array(screened)

print(f"Polarization: {P * 100:.1f} uC/cm2")
print(f"Wall energy: {sigma * 1000:.1f} mJ/m2")
print(f"Film thickness (nucleus height): {height * 1e9:.1f} nm")
print(f"Column width: {a * 1e9:.2f} nm")
print(f"Temperature: {temperature:.0f} K; kT: {kT / charge:.5f} eV")
print(f"Attachment rate nu: {nu:.1e} 1/s")
print(f"Region side: {region_side * 1e9:.0f} nm; sites: {sites}")
for i, field in enumerate(fields):
    print(f"--- Field: {field / MV_CM:.2f} MV/cm ---")
    print(f"Critical radius: {radii[i] * 1e9:.3f} nm; "
          f"columns: {critical_columns(field):.1f}")
    print(f"Barrier: {barriers[i] / charge:.4f} eV; "
          f"barrier/kT: {barriers[i] / kT:.2f}")
    print(f"One-site time, chain: {chain[i]:.4e} s; "
          f"formula: {formula[i]:.4e} s")
    print(f"Region switching time, chain: {switch_times[i]:.3e} s")
    print(f"Other rate rule / formula: {other_rule[i] / formula[i]:.3f}")
print("--- Merz law and causal comparisons ---")
print(f"Activation field: {activation_field / MV_CM:.4f} MV/cm")
print(f"Chain slope at middle field: {slope / MV_CM:.4f} MV/cm")
print(f"Half the middle field: {mid / 2 / MV_CM:.4f} MV/cm")
print(f"Barrier drop on doubling field, cylinder: {cylinder_drop:.3f}")
print(f"Barrier drop on doubling field, free sphere: {sphere_drop:.3f}")
print(f"Waiting-law moment ratio: {moment_ratio:.5f}")
print("--- Neglected effects at middle field unless stated ---")
print(f"Voltage across film: {mid * height:.3f} V")
print(f"Critical radius / column width: {radii[1] / a:.2f}")
print(f"Square / circular barrier: {square_ratio:.3f}")
susceptibility = 100.0   # rough small-signal value along the polar axis
induced = epsilon_0 * susceptibility * mid / P
print(f"Rough susceptibility: {susceptibility:.0f}; "
      f"induced P / P: {100 * induced:.1f} percent")
print(f"Growth time in model: {growth_time:.2e} s")
hot = 358.0
hot_field = activation_field * temperature / hot
print(f"Activation field at {hot:.0f} K, fixed P and sigma: "
      f"{hot_field / MV_CM:.3f} MV/cm")
print(f"Rough background permittivity: {eps_background:.1f}")
for gap, values in zip(gaps, screened):
    uniform = 1 / (1 / gap + 2 * eps_background / height)
    depolarizing = 2 * P * uniform / (epsilon_0 * height)
    exponent = -np.log(values[-1] / values[0]) / np.log(fields[-1] / fields[0])
    print(f"Gap: {gap * 1e9:.3f} nm; uniform depolarizing field: "
          f"{depolarizing / MV_CM:.3f} MV/cm")
    print("  Barriers at the three fields: "
          + ", ".join(f"{value / charge:.3f}" for value in values) + " eV")
    print(f"  Mean inverse-field exponent of barrier: {exponent:.3f}")
print("PASS")
```

Printed output:

```
Polarization: 25.0 uC/cm2
Wall energy: 7.0 mJ/m2
Film thickness (nucleus height): 5.0 nm
Column width: 0.40 nm
Temperature: 300 K; kT: 0.02585 eV
Attachment rate nu: 1.0e+12 1/s
Region side: 50 nm; sites: 15625
--- Field: 0.08 MV/cm ---
Critical radius: 1.750 nm; columns: 60.1
Barrier: 1.2010 eV; barrier/kT: 46.46
One-site time, chain: 1.7049e+08 s; formula: 1.7063e+08 s
Region switching time, chain: 1.091e+04 s
Other rate rule / formula: 1.033
--- Field: 0.14 MV/cm ---
Critical radius: 1.000 nm; columns: 19.6
Barrier: 0.6863 eV; barrier/kT: 26.55
One-site time, chain: 2.8944e-01 s; formula: 2.9085e-01 s
Region switching time, chain: 1.852e-05 s
Other rate rule / formula: 1.077
--- Field: 0.20 MV/cm ---
Critical radius: 0.700 nm; columns: 9.6
Barrier: 0.4804 eV; barrier/kT: 18.58
One-site time, chain: 8.3354e-05 s; formula: 8.4619e-05 s
Region switching time, chain: 5.335e-09 s
Other rate rule / formula: 1.135
--- Merz law and causal comparisons ---
Activation field: 3.7166 MV/cm
Chain slope at middle field: 3.7887 MV/cm
Half the middle field: 0.0700 MV/cm
Barrier drop on doubling field, cylinder: 2.000
Barrier drop on doubling field, free sphere: 4.000
Waiting-law moment ratio: 1.00000
--- Neglected effects at middle field unless stated ---
Voltage across film: 0.070 V
Critical radius / column width: 2.50
Square / circular barrier: 1.273
Rough susceptibility: 100; induced P / P: 5.0 percent
Growth time in model: 5.14e-11 s
Activation field at 358 K, fixed P and sigma: 3.114 MV/cm
Rough background permittivity: 6.0
Gap: 0.005 nm; uniform depolarizing field: 0.558 MV/cm
  Barriers at the three fields: 0.881, 0.514, 0.366 eV
  Mean inverse-field exponent of barrier: 0.959
Gap: 0.010 nm; uniform depolarizing field: 1.103 MV/cm
  Barriers at the three fields: 0.377, 0.251, 0.194 eV
  Mean inverse-field exponent of barrier: 0.723
PASS
```
